Energy distribution of ions after charge exchange in an RF sheath

An ion that crosses a sheath without collisions gains the full sheath voltage. If it exchanges its charge on the way, a slow ion takes its place and gains just the part of the voltage that still lies ahead. The energy spectrum at the wafer therefore records where each arriving ion was born. The derivation below turns this into a formula, the Davis–Vanderslice distribution, and applies it to a model of H₂⁺ in H₂.

1. Premises and conventions

The coordinate z is the distance from the electrode that carries the wafer. The electrode is at z = 0 and the sheath edge is at z = s. Energies are written E, the field strength F, and the elementary charge e. The mean voltage V > 0 is the potential of the sheath edge minus that of the electrode, averaged over one RF period.

(a) The sheath is planar, and its period-averaged state is steady.

(b) The ions are singly charged and move in the period-averaged field.

(c) This mean field points towards the electrode. Its strength falls linearly from the electrode to zero at the sheath edge.

(d) Ions enter at z = s with a small kinetic energy. The results are taken in the limit where this energy tends to zero compared with eV.

(e) The sole collision process is symmetric charge exchange, for the present ion H₂⁺ + H₂ → H₂ + H₂⁺. The new ion starts at rest, and the new neutral keeps the velocity of the old ion.

(f) On a path dz an ion exchanges its charge with probability dz/λ, where λ depends neither on position nor on energy.

(g) No ions are created or lost in the sheath apart from this exchange, and the electrode absorbs every ion that reaches it.

For a gas at rest with number density n and an energy-independent cross section σ, premise (f) holds with

λ = 1/(nσ), n = p/(k_B T),   (1)

where p is the pressure, T the gas temperature and k_B the Boltzmann constant. The second relation is the ideal gas law.

Two dimensionless quantities carry the derivation:

u = E/(eV), the arrival energy as a fraction of the full sheath energy,
a = s/λ, the sheath thickness in units of the charge-exchange path.

2. From birthplace to arrival energy

By premise (c) the field strength is F(z) = F₀(1 − z/s). Its integral across the sheath must equal V:

V = ∫₀ˢ F₀(1 − z/s) dz = F₀s/2, so F₀ = 2(V/s).

The potential at z relative to the electrode is then

φ(z) = ∫₀ᶻ 2(V/s)(1 − z′/s) dz′ = V[1 − (1 − z/s)²].   (2)

An ion born at rest at z that has no further exchange converts the potential energy eφ(z) into kinetic energy. It arrives with

u = 1 − (1 − z/s)².   (3)

This function rises steadily from u = 0 at z = 0 to u = 1 at z = s, so each birthplace belongs to one energy. Since 1 − z/s is not negative, the inverse uses the positive root:

z = s[1 − (1 − u)^(1/2)].   (4)

3. Where the arriving ions were born

Let Γ be the ion flux towards the electrode, in ions per area and time. Charge exchange removes one ion and creates another at the same place. With premises (a) and (g), Γ therefore has the same value at every z.

Each ion that crosses a layer dz exchanges its charge there with probability dz/λ. The layer thus produces new ions at the rate Γ dz/λ per unit area, whatever the speeds of the ions that enter it.

Let S(z) be the probability that an ion starting at z reaches the electrode without another exchange. An ion starting at z + dz must first survive the layer dz:

S(z + dz) = (1 − dz/λ) S(z), so dS/dz = −S/λ.

With S(0) = 1 the solution is S(z) = exp(−z/λ).

The fraction of the arriving flux that was born between z and z + dz is the birth rate times the survival probability, divided by Γ:

dP = (1/λ) exp(−z/λ) dz, 0 < z < s.   (5)

Ions that entered at the sheath edge and never exchanged make up the remaining fraction

P₀ = exp(−s/λ).   (6)

The two groups account for all arriving ions, because

∫₀ˢ (1/λ) exp(−z/λ) dz + exp(−s/λ) = 1 − exp(−s/λ) + exp(−s/λ) = 1.

4. The distribution

Let f(u) du be the fraction of arriving ions that were born in the sheath and arrive between u and u + du. The same ions are counted by dP, so f(u) = (dP/dz)(dz/du). Differentiating (4) gives

dz/du = (s/2)(1 − u)^(−1/2).

Inserting this and (4) into (5) gives

f(u) = (s/2λ)(1 − u)^(−1/2) exp{−(s/λ)[1 − (1 − u)^(1/2)]}, 0 ≤ u < 1.   (7)

The complete distribution is f(u) plus a peak of weight exp(−s/λ) at u = 1, which contains the uncollided ions.

Equation (7) refers to arriving flux, that is, to ions counted at the electrode. It is not the distribution of the ions present in a volume. The distribution per unit energy is f/(eV), because du = dE/(eV).

5. Fraction of ions above a given energy

What fraction of the ions arrives with at least the energy u? By (3) these are the ions whose last birthplace lies at or beyond the z of equation (4), together with the uncollided ions. They are the ions that crossed the last stretch z without an exchange, so for 0 ≤ u < 1

P(≥u) = exp{−a[1 − (1 − u)^(1/2)]}.   (8)

The derivative −dP(≥u)/du reproduces (7). As u approaches 1 from below, P(≥u) tends to exp(−a), the weight of the uncollided peak.

The median follows by setting P(≥u) = 1/2, which means z = λ ln 2. If a > ln 2, this point lies inside the sheath and

u_med = 1 − (1 − (ln 2)/a)².   (9)

6. Shape of the spectrum

Put w = (1 − u)^(1/2), so that f = (a/2) exp(−a) exp(aw)/w. The logarithmic derivative with respect to w is a − 1/w. It is negative for w < 1/a and positive for w > 1/a.

As u grows from 0 to 1, w falls from 1 to 0. For a > 1 the distribution therefore falls first, passes a minimum at w = 1/a, and then rises:

u_min = 1 − 1/a².   (10)

Because w = 1 − z/s, the ions at this minimum were born at the distance s − z = λ from the sheath edge. For a ≤ 1 the distribution rises over the whole range.

The rise towards u = 1 comes from the factor (1 − u)^(−1/2). Near the sheath edge the field is weak, so many birthplaces share nearly the same potential and their ions crowd into a narrow energy interval. The density f diverges there, but the number of ions stays finite: by (8), the exchanged ions above u make up the fraction P(≥u) − exp(−a), which tends to zero as u → 1.

7. Mean energy

The mean of u includes both groups of ions. With y = z/s, equations (3), (5) and (6) give

⟨u⟩ = ∫₀¹ (2y − y²) a exp(−ay) dy + exp(−a).

Integrate by parts, using −exp(−ay) as the antiderivative of a exp(−ay). The boundary term is −exp(−a) and cancels the contribution of the peak:

⟨u⟩ = 2 ∫₀¹ (1 − y) exp(−ay) dy.

A second integration by parts gives

∫₀¹ (1 − y) exp(−ay) dy = 1/a − (1/a) ∫₀¹ exp(−ay) dy = 1/a − [1 − exp(−a)]/a².

The mean arrival energy is therefore

⟨E⟩ = eV {2/a − 2[1 − exp(−a)]/a²}.   (11)

Thick sheath. For a → ∞ the product a⟨u⟩ tends to 2, so for s ≫ λ

⟨E⟩ → 2λeV/s.   (12)

This has a direct reading: 2(V/s) is the field at the electrode, and an ion gains the energy 2λeV/s over one path λ in that field. The ratio of (11) to (12) is 1 − [1 − exp(−a)]/a. Equation (12) therefore overestimates the mean, and its excess is less than the fraction λ/s of the value that (12) gives.

Thin sheath. Expanding exp(−a) up to the third power gives ⟨u⟩ = 1 − a/3 + …, so the mean energy tends to eV when s/λ → 0.

The spectrum also simplifies in a thick sheath. Measure energy in units of the limiting mean, E = t · 2λeV/s, so that u = 2t/a. The exponent in (7) becomes

a[1 − (1 − 2t/a)^(1/2)] = 2t/[1 + (1 − 2t/a)^(1/2)],

which tends to t when a → ∞ at fixed t. The prefactor, converted to a density in t, is (1 − 2t/a)^(−1/2) and tends to 1. The limiting distribution is exp(−t), a simple exponential.

8. Energy carried away by neutrals

In the steady state the field supplies the energy eV per ion that passes through the sheath. The ions deliver ⟨E⟩ of it to the electrode. The difference leaves with the neutrals formed by charge exchange, since by premise (e) each of them keeps the full velocity of the old ion.

The number of exchanges per arriving ion is the birth rate integrated over the sheath and divided by Γ, which is ∫₀ˢ dz/λ = a. The mean energy of a neutral at its formation is therefore

⟨E_n⟩ = (eV − ⟨E⟩)/a.   (13)

9. Transit time and the mean-field premise

Premise (b) replaces the oscillating field by its average. The transit time shows which ions cross too quickly to experience a full RF period.

Let r = s − z be the distance from the sheath edge and M the ion mass. The force towards the electrode is eF = 2(eV/s²) r, so

d²r/dt² = κ²r, κ = (1/s)[2(eV/M)]^(1/2).   (14)

Here t denotes time. An ion born at rest at r₀ > 0 follows r = r₀ cosh(κt) and reaches the electrode when cosh(κt) = s/r₀. By (3), r₀/s = (1 − u)^(1/2). Hence tanh²(κt) = 1 − 1/cosh²(κt) = u, and the transit time is

t(u) = (1/κ) artanh(u^(1/2)).   (15)

Transit time grows with arrival energy. Ions that cross in less than one RF period τ are those with

u < u_τ = tanh²(κτ).   (16)

These ions do not sample a complete cycle, so period averaging has no basis for them. The part of (7) below u_τ should be read as the mean-field model's continuation to low energies.

10. Illustration: H₂⁺ in H₂ at 20 Pa

The gas pressure is 20 Pa and the ion mass is 2.016 amu. The other inputs are assumed parameters of a model sheath: gas temperature 300 K, constant charge-exchange cross section 10⁻¹⁹ m², sheath thickness 10 mm, mean sheath voltage 200 V, and RF frequency 60 MHz. The results belong to this model.

Step 1, path length. Equation (1) gives n = 4.83 × 10²¹ m⁻³ and λ = 2.07 mm. The sheath is a = s/λ = 4.83 paths thick.

Step 2, uncollided ions. The peak at 200 eV contains the fraction exp(−a) = 0.80 % of the arriving ions.

Step 3, mean energy. Equation (11) gives ⟨E⟩ = 65.8 eV. The thick-sheath formula (12) gives 82.8 eV, so at this value of a the full expression is the better choice. The median from (9) is 53.3 eV, below the mean.

Step 4, thresholds. Equations (4) and (8) give the birthplace that belongs to each energy and the fraction of ions arriving at or above it:

Energy (eV) | Birthplace z (mm) | Fraction at or above (%)
25 | 0.646 | 73.2
50 | 1.34 | 52.4
100 | 2.93 | 24.3
150 | 5.00 | 8.94

The minimum of f lies at 191 eV by (10).

Step 5, neutrals. Each arriving ion is accompanied by an average of 4.83 exchanges. By (13) the neutrals formed in them start with a mean energy of 27.8 eV.

Step 6, check of the mean-field premise. The RF period is τ = 16.7 ns, and (14) gives κ = 1.38 × 10⁷ s⁻¹. By (16), ions arriving below 10.3 eV cross in less than one period. According to (8) they make up 11.8 % of the arriving ions. For this share the mean-field spectrum is a continuation of the model; the other ions spend at least one full period in the sheath after their last birth or their entry.

For this model sheath, then, the mean ion energy at the wafer is 65.8 eV, which is 32.9 % of the full sheath energy.